# Threading dislocation density after lateral overgrowth with twisted wings

## Statement

A template layer with threading dislocation density $N_0$ is covered by a mask with parallel stripe openings of width $w_o$ and period $p$. Crystal grows up through each opening and spreads over the mask as two wings. Wings from adjacent openings meet in a vertical seam.

Let the template dislocations pass straight up through the openings, and let each stripe with its two wings form one grain. Let successive grains be rotated about the growth axis by $+u/2$ and $-u/2$, so that adjacent wings meet with twist angle $u$. Under the premises listed below, the mean threading density of the coalesced layer is

$$
\boxed{\,N=N_0\,\frac{w_o}{p}+\frac{2\sin(u/2)}{b\,p}\,}\tag{1}
$$

Here $b$ is the length of the Burgers vector of the edge dislocations in the seam, and that vector is normal to the seam in the unrotated crystal. The first term counts the dislocations inherited through the openings. The second counts those that join the wings, one every

$$
D=\frac{b}{2\sin(u/2)}\tag{2}
$$

along each seam.

More generally, let the grains on the two sides of a seam have orientation angles $\theta_-$ and $\theta_+$, with difference $\gamma=\theta_+-\theta_-$ and mean $\varphi=(\theta_++\theta_-)/2$. The number of dislocations per unit length of that seam, and the mean density of the layer, are

$$
n(\gamma,\varphi)=\frac{2\,|\sin(\gamma/2)|}{b}\,\bigl(|\cos\varphi|+|\sin\varphi|\bigr),
\qquad
N=\frac{N_0w_o+\langle n\rangle}{p},\tag{3}
$$

where $\langle n\rangle$ is the average over the seams. Equation (1) is the case $|\gamma|=u$, $\varphi=0$.

## Conventions and premises

The model is a (001) zinc-blende layer, standing for GaAs on silicon, overgrown through a stripe mask of SiO₂. The $z$ axis is the growth direction [001], the $y$ axis runs along the stripes, and the $x$ axis runs across them. Angles are in radians and are positive counterclockwise as seen from $+z$. The orientation angle $\theta$ of a grain is the angle from the $x$ axis to its [110] direction. For equation (1) the template has $\theta=0$, so the stripes run along $[\bar110]$.

With cubic lattice parameter $a$, the shortest lattice translations in the (001) plane are $\tfrac a2[110]$ and $\tfrac a2[\bar110]$. They are perpendicular and have length $b=a/\sqrt2$. One (001) atomic layer is therefore a square net of side $b$. The perfect net with its axes along the unit vectors $\mathbf e_x$ and $\mathbf e_y$ is called the reference net.

The Burgers vector of a dislocation directed along $+z$ is defined by a closed counterclockwise path around it. Each lattice step of the path is replaced by the corresponding step of the reference net, and the Burgers vector is the sum of these steps.

A threading density is the number of dislocations that cross a plane parallel to the substrate, per unit area. For $N$ this counting plane lies in the coalesced layer, and the average extends over many periods and over a stripe length that tends to infinity. The word twist refers to the rotation of the grains about the growth axis. That axis lies in the plane of the seam, so in grain-boundary terms the seam is a tilt boundary.

The premises are the following.

1. **Template.** Its dislocations run along $z$, have mean density $N_0$, and are placed without regard to the mask.
2. **Filtering.** A template dislocation under an opening continues straight up. One under the mask ends there.
3. **Grains.** Each stripe and its two wings share one orientation. Farther than a distance $h<(p-w_o)/2$ from a seam, the lattice averaged along the stripe is an unstrained net with that orientation. The rotation of a grain relative to the template is taken up by dislocations lying in the plane of the opening, which do not cross the counting plane.
4. **Seams.** Each period contains one plane seam, midway between two openings. It is continuous crystal apart from separate dislocations that start on the mask and run along $z$. Their Burgers vectors are $\pm b\,\mathbf e_x$ or $\pm b\,\mathbf e_y$, so they are edge dislocations, and no seam contains two with opposite Burgers vectors. The axes of adjacent grains are matched through the rotation $\gamma$, with $|\gamma|<\pi/4$.
5. **No reactions.** Dislocations neither bend, combine nor annihilate below the counting plane, so the inherited and seam populations add.

## First derivation: probability and a Burgers circuit

This route works in real space. It counts the inherited dislocations one at a time and obtains the seam dislocations from the closure failure of a circuit.

### Inherited dislocations

Hold the template fixed, and express premise 1 by letting the sideways offset of the mask be uniformly distributed over one period. A given dislocation lies under an opening for a set of offsets of total length $w_o$. By premise 2 it is transmitted with probability $w_o/p$.

A large area $A$ of template contains $N_0A$ dislocations. The number transmitted is a sum of $N_0A$ variables, each equal to 1 for a transmitted dislocation and 0 for a blocked one. The expectation of a sum is the sum of the expectations, whether or not the terms are independent. The expected number transmitted is thus $N_0Aw_o/p$, and the inherited density is

$$
N_{\mathrm{open}}=N_0\,\frac{w_o}{p}.\tag{4}
$$

### Closure failure around a seam

Put the seam at $x=0$, with orientation $\theta_-$ on the side $x<0$ and $\theta_+$ on the side $x>0$. A rotation through $\theta$ has the matrix

$$
\mathsf R(\theta)=\begin{pmatrix}\cos\theta&-\sin\theta\\ \sin\theta&\cos\theta\end{pmatrix}.
$$

A displacement $\mathbf d$ inside an unstrained grain of orientation $\theta$ corresponds to the displacement $\mathsf R(-\theta)\,\mathbf d$ in the reference net. For a unit displacement along the stripes,

$$
\mathsf R(-\theta)\,\mathbf e_y=\begin{pmatrix}\sin\theta\\ \cos\theta\end{pmatrix}.\tag{5}
$$

Draw a counterclockwise rectangular circuit that runs a distance $L$ in the $+y$ direction at $x=h$, crosses the seam, returns at $x=-h$, and crosses the seam again. Both crossings pass between dislocations. The circuit lies above the mask, so it encloses seam dislocations and no inherited ones.

By premise 3, the two long sides contribute $L\,\mathsf R(-\theta_+)\mathbf e_y$ and $-L\,\mathsf R(-\theta_-)\mathbf e_y$ to the sum of reference steps, apart from terms whose ratio to $L$ tends to zero. Each crossing has the fixed length $2h$, so its contribution stays bounded as $L$ grows. The enclosed Burgers vector $\mathbf B$ therefore satisfies

$$
\lim_{L\to\infty}\frac{\mathbf B}{L}
=\bigl[\mathsf R(-\theta_+)-\mathsf R(-\theta_-)\bigr]\mathbf e_y
=\begin{pmatrix}\sin\theta_+-\sin\theta_-\\ \cos\theta_+-\cos\theta_-\end{pmatrix}.
$$

Substituting $\theta_\pm=\varphi\pm\gamma/2$ and using the addition theorems gives Frank's relation for this boundary:

$$
\lim_{L\to\infty}\frac{\mathbf B}{L}=2\sin\frac{\gamma}{2}\begin{pmatrix}\cos\varphi\\ -\sin\varphi\end{pmatrix}.\tag{6}
$$

### From Burgers vector to number

The vector $\mathbf B$ is the sum of the Burgers vectors of the enclosed dislocations. By premise 4, each of them contributes $b$ in magnitude to one component of $\mathbf B$, and no contributions cancel. The circuit thus encloses $|B_x|/b$ dislocations of one family and $|B_y|/b$ of the other. Their numbers per unit length are

$$
n_x=\frac{2\,|\sin(\gamma/2)\cos\varphi|}{b},\qquad
n_y=\frac{2\,|\sin(\gamma/2)\sin\varphi|}{b},\tag{7}
$$

and $n_x+n_y$ is the function $n(\gamma,\varphi)$ of equation (3).

A region of width $Mp$ and length $L$ contains $M$ seams and hence $ML\langle n\rangle$ seam dislocations. Division by its area $MpL$ gives the density $\langle n\rangle/p$. Adding equation (4) gives the density in equation (3).

For grains that alternate between $+u/2$ and $-u/2$, every seam has $\varphi=0$ and $\gamma=\pm u$. Then $n_y=0$ and $n_x=2\sin(u/2)/b$, whose reciprocal is the mean spacing (2). The Burgers vectors reverse from one seam to the next while their number stays the same, and equation (1) follows. ∎

## Second derivation: Fourier components and zeros of lattice waves

This route describes the mask, the template and the lattice by waves. It obtains the inherited density as a zero-frequency component and locates each seam dislocation as a zero of a complex field.

### Inherited dislocations

Keep the mask fixed, and measure a coordinate $s$ across the stripes from the centre of an opening. Let the transmission $t(s)$ be 1 in the openings and 0 on the mask. Its Fourier coefficients are

$$
t_m=\frac1p\int_{-w_o/2}^{w_o/2}e^{2\pi i m s/p}\,ds,\qquad
t_0=\frac{w_o}{p},\qquad
t_m=\frac{\sin(\pi m w_o/p)}{\pi m}\quad(m\neq0).\tag{8}
$$

Write the template density, averaged along the stripes, as its mean plus a finite sum of waves with nonzero wave numbers $\kappa$:

$$
\rho(s)=N_0+\sum_\kappa\rho_\kappa\,e^{i\kappa s}.
$$

By premise 2 the transmitted density is $t(s)\rho(s)$. The integrals of $t(s)e^{i\kappa s}$ over successive periods form a geometric series with ratio $e^{i\kappa p}$. Its partial sums are bounded unless $\kappa p$ is a multiple of $2\pi$. The average over many periods is therefore $t_m$ when $\kappa=2\pi m/p$ and zero for every other $\kappa$, so that

$$
\overline{t\rho}=N_0\,\frac{w_o}{p}+\sum_{m\neq0}t_m\,\rho_{2\pi m/p}.\tag{9}
$$

In this route premise 1 means that the template has no component at a harmonic of the mask. The sum in equation (9) then vanishes and leaves $N_0w_o/p$.

### The lattice as two waves

The sites of one atomic layer in a grain of orientation $\theta$ are the common crests of two plane waves with wave vectors

$$
\mathbf g_1=\frac{2\pi}{b}(\cos\theta,\ \sin\theta),\qquad
\mathbf g_2=\frac{2\pi}{b}(-\sin\theta,\ \cos\theta).\tag{10}
$$

The phase of each wave advances by $2\pi$ from one atomic row to the next. If the phase of the first wave gains $\pm2\pi$ around a point, one of its rows ends there, and the point is a dislocation with Burgers vector $\pm b\,\mathbf e_x$. The second wave marks the Burgers vectors $\pm b\,\mathbf e_y$ in the same way. A continuous complex field whose phase winds around a loop must vanish somewhere inside it, so the dislocations are found among the zeros of the field.

Take either wave, and let $\mathbf g_-$ and $\mathbf g_+$ be its wave vectors on the two sides of a seam at $x=0$. With $\mathbf r=(x,y)$, join the two sides by

$$
\psi(\mathbf r)=[1-f(x)]\,e^{i\mathbf g_-\cdot\mathbf r}+f(x)\,e^{i(\mathbf g_+\cdot\mathbf r+\delta)}.\tag{11}
$$

The constant $\delta$ describes a rigid shift of one grain relative to the other. The weight $f$ is continuously differentiable, equals 0 for $x\le-h$ and 1 for $x\ge h$, and increases strictly in between, with $f(0)=\tfrac12$ and $f'(0)>0$.

### Position of the zeros

Define

$$
\bar{\mathbf g}=\tfrac12(\mathbf g_++\mathbf g_-),\qquad
\mathbf q=\mathbf g_+-\mathbf g_-,\qquad
\chi=\tfrac12(\mathbf q\cdot\mathbf r+\delta).
$$

Taking the mean phase out of equation (11) leaves $(1-f)e^{-i\chi}+fe^{i\chi}$, and hence

$$
\psi=e^{i(\bar{\mathbf g}\cdot\mathbf r+\delta/2)}\,\bigl[\cos\chi+i\,(2f-1)\sin\chi\bigr].\tag{12}
$$

The real part of the bracket vanishes where $\cos\chi=0$. There $\sin\chi=\pm1$, so the imaginary part vanishes as well when $f=\tfrac12$, that is, at $x=0$. For $q_y\neq0$ the zeros are therefore the points

$$
x=0,\qquad y_l=\frac{(2l+1)\pi-\delta}{q_y},\qquad l=0,\pm1,\pm2,\dots\tag{13}
$$

They are equally spaced, with $|q_y|/2\pi$ of them per unit length.

For $q_y=0$ the value of $\chi$ is constant along the seam. The field then has no zero unless $\delta$ is an odd multiple of $\pi$. That shift would put the rows out of register along the whole seam and is excluded by premise 4.

### Each zero is one dislocation

The prefactor in equation (12) has a single-valued phase and adds no winding. Write the bracket as $P+iQ$, with $P=\cos\chi$ and $Q=(2f-1)\sin\chi$. At a zero,

$$
\partial_yP=-\tfrac12q_y\sin\chi,\qquad
\partial_xQ=2f'(0)\sin\chi,\qquad
\partial_yQ=0.
$$

Since $\sin^2\chi=1$ there, the Jacobian is

$$
J=\partial_xP\,\partial_yQ-\partial_yP\,\partial_xQ=q_y\,f'(0).\tag{14}
$$

A map of the plane with nonzero Jacobian carries a small circle around a zero once around the origin, in the sense given by the sign of $J$. Each zero thus has phase winding $2\pi$ times the sign of $q_y$. Every zero is a single dislocation, and all zeros of one wave on one seam have the same Burgers vector.

### The count

Evaluating equation (10) at $\theta_\pm=\varphi\pm\gamma/2$ gives, for the first and second waves,

$$
q_{1y}=\frac{4\pi}{b}\sin\frac\gamma2\,\cos\varphi,\qquad
q_{2y}=-\frac{4\pi}{b}\sin\frac\gamma2\,\sin\varphi.\tag{15}
$$

The seam carries $(|q_{1y}|+|q_{2y}|)/2\pi$ dislocations per unit length, which is $n(\gamma,\varphi)$ of equation (3). There are $1/p$ seams per unit width, so their contribution to the density is $\langle n\rangle/p$. Adding the inherited density from equation (9) completes equation (3).

For $\varphi=0$ and $\gamma=\pm u$, the second wave has no zeros. The zeros of the first are spaced by $2\pi/|q_{1y}|=b/[2\sin(u/2)]$, which is equation (2), and the total density is equation (1). ∎

## What each route assumes

Both routes use straight propagation through the openings, one orientation per grain, one seam per period and the absence of reactions. Both take a single atomic layer as the lattice that is counted. Neither uses an elastic constant or an expansion in the twist angle.

**The first route** averages over the position of the mask. It allows any arrangement of the template dislocations, including clusters, and equation (4) is an expectation value.

At the seam, the first route needs the mean orientation along two lines and continuous crystal at two crossings. It assumes nothing about the positions of the dislocations, so its $D$ is a mean spacing. The circuit measures a net Burgers vector, and the conversion to a number rests on the Burgers vectors specified in premise 4.

If that specification is replaced by the weaker condition that each Burgers vector has length at most $b$, the triangle inequality shows that the circuit encloses at least $|\mathbf B|/b$ dislocations. Equation (6) gives $|\mathbf B|/L\to2\sin(u/2)$ for $|\gamma|=u$ and any $\varphi$. Consequently

$$
N\ \ge\ N_0\,\frac{w_o}{p}+\frac{2\sin(u/2)}{b\,p}.\tag{16}
$$

Equation (1) is thus the smallest density compatible with the twist under the remaining premises.

**The second route** keeps the mask fixed and averages over space. It needs a template without density components at the mask harmonics, and equation (9) gives the correction when such components are present. For $\rho=N_0[1+\varepsilon\cos(2\pi s/p)]$ with $|\varepsilon|\le1$, the inherited density becomes

$$
N_{\mathrm{open}}=N_0\left[\frac{w_o}{p}+\frac{\varepsilon}{\pi}\sin\frac{\pi w_o}{p}\right].\tag{17}
$$

At the seam, the second route assumes the form (11): plane waves on both sides, a constant relative shift, and a monotonic weight that does not depend on $y$. This is a stronger condition than the mean orientation used by the circuit. In return it yields the positions of the dislocations, their equal spacing and their common sign. The number of zeros per unit length is independent of $f$, $h$ and $\delta$. A smooth displacement of the atoms that multiplies $\psi$ by a single-valued phase factor leaves the zeros and their windings unchanged.

## Consequences

**Crossover and break-even.** The two terms of equation (1) are equal at the angle $u_c$, and $N$ equals $N_0$ at the angle $u_b$, where

$$
2\sin\frac{u_c}{2}=bN_0w_o,\qquad
2\sin\frac{u_b}{2}=bN_0\,(p-w_o),\tag{18}
$$

provided these angles lie below $\pi/4$. Since $N$ increases with $u$, overgrowth lowers the density for $u<u_b$ and raises it for $u>u_b$.

**Mask dimensions.** At fixed $p$ and $u$, narrowing the openings reduces $N$ toward the seam term. At fixed $w_o$ and $u$, both terms fall as $1/p$. A target density $N_*$ is reached at the period

$$
p_*=\frac{N_0w_o+2\sin(u/2)/b}{N_*}.\tag{19}
$$

**Stripe direction.** The square of the angular factor in equation (3) is $1+|\sin2\varphi|$, so the factor lies between 1 and $\sqrt2$. Stripes along a cube axis have $\varphi=\pm\pi/4$ and, with the Burgers vectors of premise 4, carry $\sqrt2$ times the seam density of equation (1).

**Random twists.** Let the grain orientations be independent Gaussian variables with zero mean and standard deviation $\sigma$. Then $\gamma$ is Gaussian with variance $2\sigma^2$, and $\langle|\gamma|\rangle=2\sigma/\sqrt\pi$. To first order in the angles $n=|\gamma|/b$, so to first order in $\sigma$

$$
N=N_0\,\frac{w_o}{p}+\frac{2\sigma}{\sqrt\pi\,b\,p}.\tag{20}
$$

**Wings twisted relative to their own stripe.** Replace premise 3 by the condition that the crystal above each opening keeps the template orientation, while its two wings are rotated by $+u/2$ and $-u/2$. Each period then contains two further boundaries, at the edges of the opening, with $|\gamma|=u/2$ and $|\varphi|=u/4$. If they have the structure of premise 4, equation (3) assigns each of them $[\sin(u/2)+1-\cos(u/2)]/b$ dislocations per unit length. Adding both to the seam gives

$$
N=N_0\,\frac{w_o}{p}+\frac{4\sin(u/2)+2\,[1-\cos(u/2)]}{b\,p}.\tag{21}
$$

As $u\to0$, the twist term of equation (21) tends to twice that of equation (1).

## Model of GaAs on silicon with SiO₂ stripes

Take openings of width 1 µm with a period of 10 µm. The model layer has an assumed Burgers length of 0.4 nm and an assumed template density of 10⁸ cm⁻². The values that follow belong to this model.

The inherited density is 1.00 × 10⁷ cm⁻². For three assumed twist angles, equations (1) and (2) give:

| $u$ (rad) | $D$ (nm) | Seam term (cm⁻²) | $N$ (cm⁻²) | $N/N_0$ |
|---|---|---|---|---|
| 0.0002 | 2000 | 5.00 × 10⁶ | 1.50 × 10⁷ | 0.150 |
| 0.001 | 400 | 2.50 × 10⁷ | 3.50 × 10⁷ | 0.350 |
| 0.005 | 80.0 | 1.25 × 10⁸ | 1.35 × 10⁸ | 1.35 |

Equation (18) puts the crossover at 4.00 × 10⁻⁴ rad, or 0.0229°, and the break-even angle at 0.00360 rad, or 0.206°. In the first row the inherited dislocations outnumber those of the seams. In the second the seam dislocations are the larger population, while the total is below the template density. In the third the overgrown layer has a higher density than its template.

At the twist of 0.001 rad, a target of 10⁷ cm⁻² requires a period of 35.0 µm by equation (19). At the same twist and the original period, wings rotated relative to their own stripes give 6.00 × 10⁷ cm⁻² by equation (21). Independent grain rotations with an assumed standard deviation of 0.001 rad give 3.82 × 10⁷ cm⁻² by equation (20).